\section*{Depolarisation shift of intersubband absorption and its cancellation in parabolic wells, part 2}

Light polarised along $z$ excites electrons between subbands of a doped well. Their static charge changes the spacing $E_{21}$; their oscillating charge shifts the line from $E_{21}$ (depolarisation shift). In a parabolic well these effects cancel.

Atomic units: $\hbar=e=m_e=4\pi\epsilon_0=1$. Mass $m$, dielectric constant $\epsilon$, sheet density $N$; light adds $Fz\,\mathrm{e}^{-\mathrm{i}\omega t}$, with response $\chi$. Hartree states: $h\phi_r=E_r\phi_r$, $h=-\partial^2/2m+V+V_H$, $V_H(z)=\int w(z-z')\,n(z')\,dz'$, $w(z)=-\frac{2\pi}{\epsilon}|z|$, $n=\sum_rN_r\phi_r^2$. Filled subbands have $N_r=(m/\pi)(E_F-E_r)$ at zero temperature. $E_{sr}=E_s-E_r$, $z_{sr}=\int\phi_sz\phi_r\,dz$, $\Delta N=N_1-N_2$.

**Theorem 1** (two subbands):
\begin{equation}
\chi(\omega)=\frac{2\Delta N\,E_{21}z_{21}^2}{\tilde E^2-\omega^2},\qquad \tilde E^2=E_{21}^2(1+\alpha),\qquad \alpha=\frac{8\pi\,\Delta N\,S}{\epsilon E_{21}},
\label{thm1}
\end{equation}
$S=\int P(z)^2dz$, $P(z)=\int_{-\infty}^z\phi_1\phi_2\,dz'$.

Remark 2: $f_{12}=2mE_{21}z_{21}^2$, $L_{\rm eff}=z_{21}^2/S$, $\omega_p^2=\alpha E_{21}^2$.
Remark 4 (both filled): $\alpha=8mS/\epsilon$.
Remark 6 (local exchange $v_x(n)$): $\tilde E^2=E_{21}^2(1+\alpha-\beta)$, $\beta=-\frac{2\Delta N}{E_{21}}\int\phi_1^2\phi_2^2\,\frac{dv_x}{dn}\,dz$.

**Lemma 1.** Total potential $\delta V$ induces
\begin{equation}
\delta n(z)=\sum_{r<s}\frac{2(N_r-N_s)E_{sr}}{\omega^2-E_{sr}^2}\,\phi_r(z)\phi_s(z)\,\delta V_{sr}.
\label{L1}
\end{equation}

**Lemma 2.** For pairs $\mu=(r,s)$, $r<s$, $\rho_\mu=\phi_r\phi_s$, $P_\mu=\int_{-\infty}^z\rho_\mu\,dz'$,
\begin{equation}
K_{\mu\nu}\equiv\iint\rho_\mu(z)\,w(z-z')\,\rho_\nu(z')\,dz\,dz'=\frac{4\pi}{\epsilon}\int P_\mu P_\nu\,dz
\label{L2}
\end{equation}
is positive semidefinite; $K\equiv4\pi S/\epsilon$ for $(1,2)$.

**Lemma 3.** With $g_\mu=\sqrt{\Delta N_\mu E_\mu}$, $\Delta N_\mu=N_r-N_s>0$, modes have eigenvalues $\Omega_\lambda^2$ and orthonormal eigenvectors $v^\lambda$ of
\begin{equation}
M_{\mu\nu}=E_\mu^2\delta_{\mu\nu}+2g_\mu K_{\mu\nu}g_\nu
\label{M}
\end{equation}
and strengths $f_\lambda=\frac{2m}{N}\Big(\sum_\mu g_\mu z_\mu v^\lambda_\mu\Big)^2$, $\sum_\lambda f_\lambda=1$.
Remark 7: $\tilde E^2=M_{(12),(12)}$, never below the lowest $\Omega_\lambda^2$.

**Theorem 2** ($V=\tfrac12m\omega_0^2z^2$).
(a) Exactly, for any pair interaction $W(\mathbf r_a-\mathbf r_b)$,
\begin{equation}
\chi(\omega)=\frac{N}{m(\omega_0^2-\omega^2)} .
\label{kohn}
\end{equation}
(b) All-subband Hartree theory agrees: $M$ has eigenvalue $\omega_0^2$ with $f=1$; other modes have $f_\lambda=0$. The proof uses rigid displacement $u$: $\delta n=-un'$, $\delta V=Fz-uV_H'$.
(c) With one subband filled, $\tilde E=\omega_0+O(N^2)$, with positive $N^2$ term (proved below).

**Lemma 4.** For $H=\sum_a(\mathbf p_a^2/2m+\frac12m\omega_0^2z_a^2)+\sum_{a<b}W$, $Z=\sum_az_a$, $\mathcal D=\sum_a\partial_a$, $A^\dagger=m\omega_0Z-\mathcal D$: $[H,Z]=-\mathcal D/m$, $[H,\mathcal D]=-m\omega_0^2Z$, $[H,A^\dagger]=\omega_0A^\dagger$.

**Lemma 5**, from commutators of $h$ with $z$ and $\partial$:
\begin{equation}
\langle s|\partial|r\rangle=-mE_{sr}z_{sr},\qquad (V_H')_{sr}=m(E_{sr}^2-\omega_0^2)\,z_{sr}.
\label{L5}
\end{equation}

\paragraph{Remark 8 (why the two effects cancel).} The spacing $E_{21}$ is the energy for exciting one electron in the frozen potential $V+V_H$. Since $V_H''=-4\pi n/\epsilon<0$, the static charge flattens the well. When the whole gas moves, $V_H$ moves with it and exerts no net force on it; the term $-uV_H'$ in $\delta V$ removes exactly the part of the force that the frozen $V_H$ would have supplied, and only the external parabola acts on the displacement. A local potential $v_x(n(z))$ also moves rigidly, $\delta v_x=(dv_x/dn)(-un')=-u\,\partial v_x$, and the proof goes through with $V_H+v_x$ in place of $V_H$.

\paragraph{Remark 9 (any amplitude).} The rigid motion solves the nonlinear mean-field equations as well. Put $\psi_r=\phi_r(y)\mathrm{e}^{\mathrm{i}\Theta}$ with $y=z-u(t)$ and $\Theta=m\dot uz-E_rt-\theta(t)$, for a real field $F(t)$. Then
\begin{align}
\mathrm{e}^{-\mathrm{i}\Theta}\,\mathrm{i}\partial_t\psi_r&=-\mathrm{i}\dot u\phi_r'+(E_r+\dot\theta-m\ddot uz)\phi_r,\\
-\mathrm{e}^{-\mathrm{i}\Theta}\,\frac{\partial^2\psi_r}{2m}&=-\frac{\phi_r''}{2m}-\mathrm{i}\dot u\phi_r'+\frac12m\dot u^2\phi_r .
\end{align}
The density is $n(y)$, so the Hartree potential is $V_H(y)$, and $\tfrac12m\omega_0^2z^2=\tfrac12m\omega_0^2y^2+m\omega_0^2uz-\tfrac12m\omega_0^2u^2$. After $h\phi_r=E_r\phi_r$ is used, the terms linear in $z$ require $m\ddot u=-m\omega_0^2u-F(t)$ and the constant terms fix $\dot\theta=\tfrac12m\dot u^2-\tfrac12m\omega_0^2u^2$. A kick $\mathrm{e}^{-\mathrm{i}\kappa z}$ at $t=0$ sets $m\dot u=-\kappa$ and gives $u=-\kappa l^2\sin\omega_0t$, with $l^2=1/(m\omega_0)$.

\paragraph{Lemma 6 (first-order cancellation).} With one subband filled, to first order in $N$,
\begin{equation}
E_{21}=\omega_0-NK_0,\qquad K_0=\frac{4\pi S_0}{\epsilon},\qquad S_0=\frac{l}{2\sqrt{2\pi}} .
\end{equation}

\emph{Proof.} In the empty well $\phi_1^2=g=\mathrm{e}^{-z^2/l^2}/(l\sqrt\pi)$ and $\phi_2=\sqrt2(z/l)\phi_1$. Differentiation gives $g'=-(2z/l^2)g$ and $g''=(2/l^2)(2z^2/l^2-1)g$, so
\begin{equation}
\phi_1\phi_2=-\frac{l}{\sqrt2}\,g',\qquad \phi_2^2-\phi_1^2=\frac{l^2}{2}\,g'' .
\end{equation}
First-order perturbation theory with $V_H=N\int w\,g\,dz'$ gives
\begin{align}
\delta E_{21}&=\frac{Nl^2}{2}\iint g''(z)\,w(z-z')\,g(z')\,dz\,dz'=\frac{Nl^2}{2}\iint g'(z)\,\partial_{z'}w\;g(z')\,dz\,dz'\nonumber\\
&=-\frac{Nl^2}{2}\iint g'(z)\,w(z-z')\,g'(z')\,dz\,dz'=-NK_0 .
\end{align}
The first step integrates by parts in $z$ and uses $-\partial_zw=\partial_{z'}w$; the second integrates by parts in $z'$; the last recognises $(l^2/2)g'g'$ as the product of two transition densities. Further $P=-(l/\sqrt2)g$, and $\int g^2dz=(\pi l^2)^{-1}\,l\sqrt{\pi/2}=1/(l\sqrt{2\pi})$, so $S_0=(l^2/2)/(l\sqrt{2\pi})$.

\paragraph{Proof of Theorem 2(c).} Inserting Lemma 6,
\begin{equation}
\tilde E^2=E_{21}^2+2NE_{21}K=\omega_0^2-2\omega_0NK_0+2N\omega_0K_0+O(N^2)=\omega_0^2+O(N^2).
\end{equation}
The second-order term is found from $M$. With one subband filled the pairs are $(1,s)$, the off-diagonal elements $2N\sqrt{E_\mu E_\nu}K_{\mu\nu}$ are of order $N$, and the diagonal elements tend to $(s-1)^2\omega_0^2$. Second-order perturbation theory for the lowest eigenvalue, which is $\omega_0^2$ by part (b) and continuity in $N$, gives
\begin{equation}
\tilde E^2-\omega_0^2=\sum_{s>2}\frac{|M_{(12),(1s)}|^2}{[(s-1)^2-1]\,\omega_0^2}+O(N^3).
\end{equation}
No term is negative, and the term $s=4$ is not zero: $\phi_4\propto H_3(z/l)\phi_1$ and $H_3(x)\mathrm{e}^{-x^2}=-(d/dx)^3\mathrm{e}^{-x^2}$ give $\phi_1\phi_4\propto g'''$, so $P_{(14)}\propto g''$ and $K_{(12),(14)}\propto\int gg''dz=-\int g'^2dz\neq0$. The two-subband error is therefore positive and proportional to $N^2$ at low density.

\paragraph{Remark 10 (sign of the error at finite density).} With one subband filled, $M$ is the diagonal matrix of the $E_{s1}^2$ plus a positive semidefinite matrix (Lemma 2). Adding such a matrix raises every Rayleigh quotient, so by the min--max principle the second eigenvalue of $M$ is at least $E_{31}^2$. If $E_{31}>\omega_0$, the eigenvalue $\omega_0^2$ can only be the lowest, and Remark 7 gives $\tilde E\ge\omega_0$.

\paragraph{Remark 11 (where the pinning fails).} The proof of Lemma 4 uses three facts. The potential must be exactly harmonic over the region the electrons occupy: a term $\lambda z^4$ adds $-4\lambda\sum_az_a^3$ to $[H,\mathcal D]$, which is not proportional to $Z$, and the finite barriers of a real well act in the same way once the gas reaches them. The mass must be uniform and independent of energy, or $[H,Z]$ is not proportional to $\mathcal D$; a well graded by alloy composition meets this only approximately, and band non-parabolicity also makes $E_{sr}$ depend on $\mathbf k$, which invalidates the sum in Lemma 1 and with it Theorem 1. The interaction must be invariant under a common translation along $z$. Image charges at a gate or a dielectric step depend on $z_a$ and $z_b$ separately, and impurity potentials add one-electron terms that are not harmonic. In the Hartree mean field at zero wave vector a single gate only adds a uniform field, which displaces the parabola and leaves the line at $\omega_0$; the attraction of each electron to its own image shifts it, and two gates at $z=\pm d$ held at fixed voltage add the term $-2\pi zz'/(\epsilon d)$ to the kernel and lower $\omega_0^2$ by $2\pi N/(\epsilon md)$. The interaction must also be instantaneous: near the optical phonons of a polar semiconductor $\epsilon$ depends on frequency, the static and the oscillating charge are screened differently, and the cancellation is no longer exact. The theorem concerns only the operator $Z$; a probe that couples to $z^2$, for instance, reaches modes that do depend on the interaction.

\section{Worked example}

The parameters are round model values, $m=0.07$ electron masses and $\epsilon=13$, at zero temperature. The density of states is $m/\pi=0.00292412\ \mathrm{eV^{-1}\,\AA^{-2}}$, so $m=0.0091864\ \mathrm{eV^{-1}\,\AA^{-2}}$ with $\hbar=1$. The Coulomb factor follows from two printed values for the parabola, $4\pi S_0/\epsilon=204.838\ \mathrm{eV\,\AA^2}$ and $S_0=14.7161$ \AA, whose ratio is $4\pi/\epsilon=13.9193\ \mathrm{eV\,\AA}$. The many digits serve to compare formulas within the model and are not predictions for a real sample. In GaAs, which has similar parameters, the optical phonons lie near $0.035$ eV, between the lines computed below, so that a constant $\epsilon$ is a poor approximation for the square well in particular; non-parabolicity lowers the spacing of that well by a further $0.001$ to $0.002$ eV. Both corrections can be comparable with the net shifts found here. Finite barriers matter more: a barrier of $0.25$ eV with the same mass lowers the empty spacing of the $200$ \AA\ well from $0.040$ to $0.030$ eV. For the parabolic well the frequency dependence of $\epsilon$ lowers the line at the lower density by a few times $10^{-4}$ eV, about ten times the two-subband error found there. The program and its output follow this text.

\subsection{Infinite square well}

For $L=200$ \AA\ the empty well has $E_{21}=3\pi^2/(2mL^2)=29.609/734.91=0.04029$ eV and $S=5L/(9\pi^2)=11.258$ \AA. At $N=5\times10^{-5}\ \mathrm{\AA^{-2}}$, $E_F-E_1=5\times10^{-5}/0.00292412=0.01710$ eV, below the spacing, so one subband is filled and $\Delta N=N$. The self-consistent solution has $E_{21}=0.036097$ eV, $S=12.037$ \AA\ and $|z_{21}|=37.727$ \AA. Then
\begin{align}
\alpha&=\frac{2\times13.9193\times5\times10^{-5}\times12.0368}{0.0360973}=\frac{0.016754}{0.0360973}=0.4641,\\
\tilde E&=0.0360973\times\sqrt{1.46415}=0.0360973\times1.21002=0.043678\ \mathrm{eV},
\end{align}
which is $10.56$ THz. In plasma form, $f_{12}=2\times0.0091864\times0.0360973\times37.7266^2=0.9439$, $L_{\rm eff}=1423.3/12.0368=118.2$ \AA\ and $\omega_p=0.0360973\sqrt{0.46415}=0.02459$ eV. The static charge lowers the spacing by $0.0042$ eV and the depolarisation shift raises the line by $0.0076$ eV. The cancellation is partial, and the line ends $0.0034$ eV, or 8\% of the empty spacing, above the empty-well value.

The program tests \eqref{thm1} by a route that does not use Lemma 1: it propagates the nonlinear Hartree equations in time in the two-subband space after a weak kick, reads the frequency from the zeros of the dipole, and asserts agreement in frequency and amplitude. The propagated frequency is $0.0436785$ eV. It also tests Lemma 2 against the double integral, and Lemma 3 against a propagation in eight subbands. With all subbands the resonance is at $0.043675$ eV with $f=0.9452$. The two-subband value exceeds it by a few times $10^{-6}$ eV, less than $10^{-4}$ of the all-subband frequency, so the truncation is harmless here.

With local exchange, $E_{21}=0.03702$ eV, $\alpha=0.4459$ and $\beta=0.1201$, so $\tilde E=0.03702\sqrt{1.3258}=0.0426$ eV, confirmed by propagation. Exchange lowers the two-subband line by about $0.001$ eV, far more than the truncation error of the Hartree calculation.

At $N=2\times10^{-4}\ \mathrm{\AA^{-2}}$ two subbands are filled, $N_1=1.4053\times10^{-4}$ and $N_2=0.5948\times10^{-4}\ \mathrm{\AA^{-2}}$. With $E_{21}=0.027718$ eV and $S=14.007$ \AA, Remark 4 gives $\alpha=2\times13.9193\times0.00292412\times14.007=1.1402$ and $\tilde E=0.027718\sqrt{2.1402}=0.04055$ eV, again matched by the two-subband propagation. This value is lower than at the smaller density although $\alpha$ has more than doubled, because $E_{21}$ has fallen by a larger factor than $\sqrt{1+\alpha}$ has grown. It is a test of the factor $\Delta N$ in the truncated model; the pair $(2,3)$ is omitted although subband 2 holds about 30\% of the electrons. By Remark 7 the value is only an upper bound on the lowest mode of the full matrix $M$, and it should not be read as the position or the strength of the absorption line at this density, which the program does not compute. In the full matrix the lowest mode lies near $0.038$ eV with $f\approx0.19$, and most of the strength, $f\approx0.69$, is in a mode near $0.075$ eV that derives from the pair $(2,3)$, although $E_{32}\approx0.067$ eV is not close to $E_{21}$.

\subsection{Parabolic well}

For $\omega_0=0.020$ eV ($4.836$ THz), $l=(0.0091864\times0.020)^{-1/2}=73.78$ \AA\ and $S_0=73.7755/(2\sqrt{2\pi})=14.716$ \AA. The slope $dE_{21}/dN$ extrapolated to zero density from self-consistent solutions is $-204.839\ \mathrm{eV\,\AA^2}$, against $-K_0=-204.838\ \mathrm{eV\,\AA^2}$ from Lemma 6. Doubling the density from $5\times10^{-7}$ to $10^{-6}\ \mathrm{\AA^{-2}}$ multiplies $\tilde E-\omega_0$ by a factor close to 4, as an $N^2$ law requires. The printed value $4.04$ is not converged in its last digits: $\tilde E-\omega_0$ is only about $2\times10^{-8}$ eV at the lower density, so a relative error of a few $10^{-6}$ in $S$ changes the ratio by about 1\%. The converged ratio is $4.01$, and the sum in the proof of Theorem 2(c) gives $\tilde E-\omega_0\simeq7.015\times10^{4}\ \mathrm{eV\,\AA^4}\times N^2$. The program asserts the zero-density slope to one part in $10^3$ and a ratio within $0.25$ of 4; it does not compute the converged ratio or the coefficient of $N^2$.

At $N=2\times10^{-5}\ \mathrm{\AA^{-2}}$ one subband is filled ($E_F-E_1=0.00684$ eV). The spacing is $E_{21}=0.015912$ eV, lower than $\omega_0$ by $0.00409$ eV; Lemma 6 predicts $204.838\times2\times10^{-5}=0.00410$ eV. With $S=16.707$ \AA,
\begin{align}
\alpha&=\frac{2\times13.9193\times2\times10^{-5}\times16.7072}{0.015912}=0.5846,\\
\tilde E&=0.015912\times\sqrt{1.5846}=0.02003\ \mathrm{eV}.
\end{align}
The spacing lies 20\% below $\omega_0$ and the two-subband line lies 0.15\% above it, both relative to $\omega_0$. The sign agrees with Remark 10, whose condition holds since $E_{31}=0.015912+0.016969=0.03288$ eV. The pair $(1,2)$ carries $\Delta Nf_{12}/N=0.9995$ of the sum rule. The matrix \eqref{M} with all subbands gives $0.02000000$ eV and $f=1.00000000$, and the program asserts that the mode density is proportional to $n'$ and that the second relation of \eqref{L5} holds for the pairs $(1,2)$ and $(1,4)$, with $V_H'$ taken from Gauss's law.

At $N=6\times10^{-5}\ \mathrm{\AA^{-2}}$ two subbands are filled, $\Delta N=2.857\times10^{-5}\ \mathrm{\AA^{-2}}$, $E_{21}=0.009770$ eV and $S=21.770$ \AA. Then $\alpha=2\times13.9193\times0.00292412\times21.7696=1.7721$ and $\tilde E=0.009770\sqrt{2.7721}=0.01627$ eV, which is 19\% below $\omega_0$. The two-subband formula has failed. The pair $(1,2)$ now carries only $0.474$ of the sum rule, the omitted pairs carry the remaining $0.526$, and one of them, $(2,3)$, has the nearby energy $E_{32}=0.011696$ eV. By Remark 7 the matrix $M$ has an eigenvalue at or below $\tilde E^2$, hence below $\omega_0^2$, and by Theorem 2(b) that mode is dark. The bright mode of the full matrix is again at $0.02000000$ eV with $f=1.00000000$, although $E_{21}$ is less than half of $\omega_0$. Local exchange changes the spacings to $0.017040$ and $0.010319$ eV at the two densities and leaves the resonance at $0.0200000$ eV, as Remark 8 states. A kick with $\kappa l=0.7$ at the higher density produces an oscillation of amplitude $0.7\,l=51.64$ \AA\ whose propagated dipole departs from the sine of Remark 9 by $2\times10^{-11}$ of its amplitude.

As a control, the term $0.05\,\omega_0(z/l)^4$ is added to the parabola. The empty spacing becomes $0.022416$ eV, and at $N=2\times10^{-5}\ \mathrm{\AA^{-2}}$ the strongest mode lies at $0.022788$ eV with $f=0.9980$. The line has moved with density by 1.7\% of the empty spacing. The value $f<1$ is not by itself an effect of the density: for a term $\lambda z^4$ in the empty well the argument of Lemma 5 gives $m(E_{41}^2-\omega_0^2)z_{41}=4\lambda(z^3)_{41}\neq0$, so the pair $(1,4)$ takes some strength even without interaction. The empty-well strength was not computed.

\subsection{Exact two-electron check}

Part (a) of Theorem 2 is tested without mean field. The commutator of Lemma 4 is evaluated on a three-particle test function at one point, where it holds, and it fails when a quartic term is added. Two electrons on a line in the parabola, with repulsion $2/\sqrt{(z_1-z_2)^2+1}$ in units $\omega_0=l=1$, are then diagonalised on a grid. The interaction is strong: the ground energy is $2.510\,\omega_0$, where free electrons of opposite spin would have $\omega_0$, and the lowest excitation is at $0.575\,\omega_0$. That state is not reached by $Z$, but this is not a test of the theorem: a gap below $\omega_0$ belongs to the relative motion, whose first excited state is odd in $z_1-z_2$, and the symmetric operator $Z$ cannot connect it to the even ground state in any confining potential. The bright excitation is at $1.000000\,\omega_0$ with $f=1.000000$, and the program asserts that each of the four lowest eigenstates is connected by $Z$ only to energies $\pm\omega_0$ away. With the term $0.05\,z^4$ the bright gap is $1.147\,\omega_0$ while the one-electron gap is $1.121\,\omega_0$, so the interaction shifts the line by 2.4\% of the one-electron gap once harmonicity is lost.

\section*{Calculated quantities}
\begin{verbatim}
m* = 0.07 m_e
eps = 13
2D DOS m/pi = 0.00292412 1/(eV A^2)
SQ L = 200 A
SQ empty E21 = 0.0402889 eV
SQ empty S = 11.2579 A
SQ N = 5e-05 A^-2
SQ EF-E1 = 0.0170992 eV
SQ Hartree E21 = 0.0360973 eV
SQ S = 12.0368 A
SQ z12 = 37.7266 A
SQ f12 = 0.943943
SQ L_eff = 118.245 A
SQ alpha = 0.464147
SQ w_p = 0.0245925 eV
SQ two-level Et = 0.043678 eV = 10.5614 THz
SQ Et from two-level time propagation = 0.0436785 eV
SQ all-level resonance = 0.043675 eV, f = 0.94518
SQ+x E21 = 0.03702 eV, alpha = 0.4459, beta = 0.1201
SQ+x Et = 0.04262 eV, propagated = 0.04262 eV
SQ2 N = 0.0002, N1 = 0.00014053, N2 = 5.9475e-05 A^-2
SQ2 E21 = 0.027718 eV, S = 14.0070 A, alpha = 1.14022
SQ2 Et = 0.040550 eV, propagated = 0.040550 eV
PAR w0 = 0.020000 eV = 4.8360 THz
PAR l = 73.7755 A
PAR empty S = 14.7161 A
PAR dE21/dN at N->0 = -204.839 eV A^2
PAR -4 pi S/eps = -204.838 eV A^2
PAR two-level error ratio, N=1e-6 vs 5e-7 A^-2 = 4.043
PAR N = 2e-05 A^-2, subbands = 1, dN = 2e-05 A^-2, EF-E1 = 0.006840 eV
  E21 = 0.015912 eV, S = 16.7072 A, alpha = 0.58459
  E32 = 0.016969 eV, dN f12/N = 0.99946
  two-level Et = 0.020030 eV
  all-level resonance = 0.02000000 eV, f = 1.00000000
  with LDA exchange: E21 = 0.017040 eV, resonance = 0.0200000 eV
PAR N = 6e-05 A^-2, subbands = 2, dN = 2.8568e-05 A^-2, EF-E1 = 0.015144 eV
  E21 = 0.009770 eV, S = 21.7696 A, alpha = 1.77213
  E32 = 0.011696 eV, dN f12/N = 0.47410
  two-level Et = 0.016267 eV
  all-level resonance = 0.02000000 eV, f = 1.00000000
  with LDA exchange: E21 = 0.010319 eV, resonance = 0.0200000 eV
PAR large kick: amplitude 51.64 A, deviation from sine 2.4e-11 (relative)
QUARTIC 0.05 w0 (z/l)^4: empty E21 = 0.022416 eV
QUARTIC N=2e-5 A^-2: resonance = 0.022788 eV, f = 0.99801
EXACT 2e: E0 = 2.51003 w0, lowest (dark) gap = 0.57507 w0
EXACT 2e: bright gap = 1.000000 w0, f = 1.000000
EXACT 2e quartic 0.05: bright gap = 1.14724 w0, one-electron gap = 1.12079 w0
\end{verbatim}
